# Vacancies and self-interstitials in equilibrium silicon need not be equal in number: a program that tests the result

```python
"""
Result under test: in silicon with working surfaces, vacancies (V) and
self-interstitials (I) have separate equilibrium concentrations
    C_V = C_s exp(-g_V/kT),  C_I = C_s exp(-g_I/kT),
in general unequal. A sealed crystal free of dislocations keeps
n_V - n_I and obeys only the
product law C_V C_I = K = C_s^2 exp(-(g_V+g_I)/kT).
C_s: atomic sites per volume; g = H - T S: formation free energy.
Checks: explicit sums over defect numbers in a small crystal, and
integration of the diffusion-recombination equations of a wafer.
Lengths in cm, energies in eV, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import gammaln

k_B = const.k / const.e

# ---------- geometry of the diamond lattice, in quarters of the cell edge
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
atoms = np.vstack([fcc, fcc + 1])


def near_atoms(point):
    offset = (atoms - np.array(point) + 2) % 4 - 2
    return int(np.sum(np.sum(offset**2, axis=1) == 3))


atom_set = {tuple(a) for a in atoms}
holes = [p for p in np.ndindex(4, 4, 4)
         if p not in atom_set and near_atoms(p) == 4]
sites_per_atom = len(holes) / len(atoms)
bonds_per_atom = near_atoms(atoms[0]) / 2
assert sites_per_atom == 1.0

# ---------- explicit statistical sums for a small crystal
A = 10**6                  # atoms (open) or lattice sites (sealed)
xV, xI = 4e-4, 1e-4        # Boltzmann factors exp(-g/kT)


def ln_choose(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def open_means(delta):
    """Surface present; delta = extra cost of a surface atom, in kT."""
    v = np.arange(801.0)[:, None]
    i = np.arange(801.0)[None, :]
    sites = A + v - i
    ln_w = (ln_choose(sites, v) + ln_choose(sites, i)
            + v * np.log(xV) + i * np.log(xI) - (v - i) * delta)
    w = np.exp(ln_w - ln_w.max())
    w /= w.sum()
    return float((w * v).sum()), float((w * i).sum())


def sealed_means(excess):
    """No exchange with surfaces or dislocations: n_V - n_I = excess."""
    i = np.arange(max(0, -excess), 1201.0)
    v = i + excess
    ln_w = (ln_choose(A, v) + ln_choose(A, i)
            + v * np.log(xV) + i * np.log(xI))
    w = np.exp(ln_w - ln_w.max())
    w /= w.sum()
    return float((w * v).sum()), float((w * i).sum())


delta = np.log(4.0)
open0 = open_means(0.0)
open1 = open_means(delta)
sealed0 = sealed_means(0)
excess = -300
sealed1 = sealed_means(excess)
# dilute formulas; tolerances cover finite size and finite dilution
assert np.allclose(open0, [A * xV, A * xI], rtol=3e-3)
assert np.allclose(open1, [A * xV * np.exp(-delta),
                           A * xI * np.exp(delta)], rtol=3e-3)
root = np.sqrt(excess**2 / 4 + A**2 * xV * xI)
assert np.allclose(sealed0, A * np.sqrt(xV * xI), rtol=5e-3)
assert np.allclose(sealed1, [root + excess / 2, root - excess / 2],
                   rtol=5e-3)
for pair in (open0, open1, sealed0, sealed1):
    assert abs(pair[0] * pair[1] / (A**2 * xV * xI) - 1) < 7e-3

# ---------- silicon wafer: round model parameters
a_cell = 0.543e-7
C_s = len(atoms) / a_cell**3
H_V, S_V = 3.8, 8.0        # eV, units of k
H_I, S_I = 4.0, 9.0
D_V, D_I = 2e-5, 2e-4      # cm2/s at the anneal temperature
r_cap = 0.5e-7
L = 0.0725
T = 1100 + const.zero_Celsius
kT = k_B * T


def equilibrium(temp):
    cv = C_s * np.exp(S_V - H_V / (k_B * temp))
    ci = sites_per_atom * C_s * np.exp(S_I - H_I / (k_B * temp))
    return cv, ci


CV, CI = equilibrium(T)
K = CV * CI
rootK = np.sqrt(K)
k_rec = 4 * np.pi * r_cap * (D_I + D_V)
t_pair = 1 / (k_rec * rootK)
t_rec = 1 / (k_rec * (CV + CI))
D_eff = (D_I * CI + D_V * CV) / (CI + CV)
t_surf = L**2 / (np.pi**2 * D_eff)

# ---------- integrate half the wafer, from one face to the mid-plane
cells = 120
h = L / 2 / cells
times = np.array([0.005, 0.05, 1.0, 5.0, 20.0, 40.0, 50.0, 60.0])


def anneal(open_face):
    """Mid-plane C_V and C_I, starting from a perfect crystal."""
    def rate(_, y):
        i, v = y[0::2], y[1::2]
        net = k_rec * rootK * (i * v - 1)
        out = np.empty_like(y)
        for start, c, D, c_eq in ((0, i, D_I, CI / rootK),
                                  (1, v, D_V, CV / rootK)):
            flux = np.zeros(cells + 1)
            flux[1:-1] = -D * np.diff(c) / h
            if open_face:
                flux[0] = -D * (c[0] - c_eq) / (h / 2)
            out[start::2] = -np.diff(flux) / h - net
        return out

    sol = solve_ivp(rate, (0, times[-1]), np.zeros(2 * cells),
                    method="LSODA", t_eval=times, rtol=1e-8,
                    atol=1e-10, lband=2, uband=2)
    assert sol.success
    return sol.y[-1] * rootK, sol.y[-2] * rootK


V_open, I_open = anneal(True)
V_seal, I_seal = anneal(False)

# pair generation in the interior, before the surfaces are felt
early = rootK * np.tanh(times[0] / t_pair)
assert np.allclose([V_open[0], I_open[0]], early, rtol=1e-3)
# equal numbers first, product law from then on
assert abs(V_open[1] / I_open[1] - 1) < 1e-3
assert np.allclose(V_open[1:] * I_open[1:] / K, 1, atol=0.01)
# open faces lead to the separate values, sealed faces to equality
assert np.allclose([V_open[-1], I_open[-1]], [CV, CI], rtol=2e-3)
assert np.allclose([V_seal[-1], I_seal[-1]], rootK, rtol=1e-4)
# last stage: decay time of the remaining deviation of C_V - C_I
gap = (CV - CI) - (V_open - I_open)
t_measured = (times[6] - times[5]) / np.log(gap[5] / gap[6])
assert abs(t_measured / t_surf - 1) < 0.01

# ---------- size of what the model leaves out
T_melt = 1685.0
CV_m, CI_m = equilibrium(T_melt)
T_equal = (H_I - H_V) / (k_B * (S_I - S_V))
assert np.isclose(*equilibrium(T_equal), rtol=1e-9)
shift = np.exp(0.1 / kT)
barrier = kT * np.log(t_surf / t_rec)
s_limit = L / (2 * t_surf)
layer = (CV - CI) * L / 2 / (2 / a_cell**2)
gap_Si, m_n, m_p = 0.7, 1.1, 1.0   # rough values at the anneal
dos = 2e-6 * (2 * np.pi * const.m_e * const.k * T / const.h**2)**1.5
n_i = dos * (m_n * m_p)**0.75 * np.exp(-gap_Si / (2 * kT))


def n_ratio(donors):
    return (donors / 2 + np.sqrt(donors**2 / 4 + n_i**2)) / n_i


E_bind = 1.5               # rough divacancy binding energy
C_VV = bonds_per_atom * CV**2 / C_s * np.exp(E_bind / kT)
expansion = 3 * 4e-6 * (T - 300)   # rough mean linear coefficient 4e-6/K
CV_300 = equilibrium(300.0)[0]

# ---------- report
print("SMALL CRYSTAL, explicit sums: mean n_V, n_I, product")
print(f"atoms or sites {A:.0e}; factors x_V {xV:.0e}, x_I {xI:.0e}")
for name, p in (("open surface", open0),
                ("open, surface atom costs kT ln 4", open1),
                ("sealed, excess 0", sealed0),
                (f"sealed, excess {excess}", sealed1)):
    print(f"{name}: {p[0]:.1f}, {p[1]:.1f}, {p[0]*p[1]:.0f}")
print(f"tetrahedral sites per atom: {sites_per_atom:.0f}")
print("SILICON WAFER, round model parameters")
print(f"T = {T:.2f} K, kT = {kT:.4f} eV, thickness {L*1e4:.0f} um")
print(f"H_V = {H_V} eV, S_V = {S_V} k; H_I = {H_I} eV, S_I = {S_I} k")
print(f"D_V = {D_V:.0e} cm2/s, D_I = {D_I:.0e} cm2/s")
print(f"capture radius = {r_cap*1e7:.1f} nm")
print(f"site density C_s = {C_s:.3e} cm^-3")
print(f"equilibrium C_V = {CV:.3e} cm^-3")
print(f"equilibrium C_I = {CI:.3e} cm^-3")
print(f"ratio C_V/C_I = {CV/CI:.2f}")
print(f"product K = {K:.3e} cm^-6")
print(f"sqrt(K) = {rootK:.3e} cm^-3")
print(f"recombination coefficient k = {k_rec:.3e} cm3/s")
print(f"pair generation time 1/(k sqrt K) = {t_pair*1e3:.2f} ms")
print(f"recombination time near equilibrium = {t_rec*1e3:.2f} ms")
print(f"D_eff = {D_eff:.3e} cm2/s")
print(f"surface time, formula = {t_surf:.2f} s")
print(f"surface time, simulation = {t_measured:.2f} s")
print("Mid-plane, open faces: t (s), C_V, C_I (cm^-3), C_V C_I/K")
for t, v, i in zip(times, V_open, I_open):
    print(f"{t:6.3f}  {v:.3e}  {i:.3e}  {v*i/K:.4f}")
print(f"sealed faces, {times[-1]:.0f} s: C_V = {V_seal[-1]:.3e}, "
      f"C_I = {I_seal[-1]:.3e} cm^-3")
print("LIMITS OF THE MODEL")
print(f"at {T_melt:.0f} K (about melting): C_V = {CV_m:.2e}, "
      f"C_I = {CI_m:.2e} cm^-3")
print(f"temperature of formal equality = {T_equal:.0f} K")
print(f"0.1 eV error in H_I - H_V: ratio changes by x{shift:.2f}")
print(f"barrier for equal times if k scales as exp(-E/kT) = {barrier:.2f} eV")
print(f"surface velocity that matches diffusion = {s_limit:.1e} cm/s")
print(f"net atoms moved to each face = {layer:.1e} of a (100) layer")
print(f"n_i at anneal, rough = {n_i:.1e} cm^-3")
print(f"n/n_i - 1 for 1e15 cm^-3 donors = {n_ratio(1e15)-1:.1e}")
print(f"n/n_i for 1e20 cm^-3 donors = {n_ratio(1e20):.1f}")
print(f"divacancies per vacancy ({E_bind} eV binding) = {C_VV/CV:.1e}")
print(f"volume expansion from 300 K, rough = {expansion*100:.1f} %")
print(f"formal equilibrium C_V at 300 K = {CV_300:.0e} cm^-3")
print("all assertions hold")
```

Running it gives:

```
SMALL CRYSTAL, explicit sums: mean n_V, n_I, product
atoms or sites 1e+06; factors x_V 4e-04, x_I 1e-04
open surface: 400.2, 100.0, 40004
open, surface atom costs kT ln 4: 100.0, 399.5, 39956
sealed, excess 0: 199.7, 199.7, 39884
sealed, excess -300: 99.8, 399.8, 39900
tetrahedral sites per atom: 1
SILICON WAFER, round model parameters
T = 1373.15 K, kT = 0.1183 eV, thickness 725 um
H_V = 3.8 eV, S_V = 8.0 k; H_I = 4.0 eV, S_I = 9.0 k
D_V = 2e-05 cm2/s, D_I = 2e-04 cm2/s
capture radius = 0.5 nm
site density C_s = 4.997e+22 cm^-3
equilibrium C_V = 1.683e+12 cm^-3
equilibrium C_I = 8.441e+11 cm^-3
ratio C_V/C_I = 1.99
product K = 1.421e+24 cm^-6
sqrt(K) = 1.192e+12 cm^-3
recombination coefficient k = 1.382e-10 cm3/s
pair generation time 1/(k sqrt K) = 6.07 ms
recombination time near equilibrium = 2.86 ms
D_eff = 8.012e-05 cm2/s
surface time, formula = 6.65 s
surface time, simulation = 6.65 s
Mid-plane, open faces: t (s), C_V, C_I (cm^-3), C_V C_I/K
 0.005  8.072e+11  8.072e+11  0.4586
 0.050  1.192e+12  1.192e+12  1.0000
 1.000  1.201e+12  1.183e+12  0.9999
 5.000  1.401e+12  1.014e+12  0.9998
20.000  1.654e+12  8.593e+11  1.0000
40.000  1.682e+12  8.449e+11  1.0000
50.000  1.683e+12  8.443e+11  1.0000
60.000  1.683e+12  8.442e+11  1.0000
sealed faces, 60 s: C_V = 1.192e+12, C_I = 1.192e+12 cm^-3
LIMITS OF THE MODEL
at 1685 K (about melting): C_V = 6.42e+14, C_I = 4.40e+14 cm^-3
temperature of formal equality = 2321 K
0.1 eV error in H_I - H_V: ratio changes by x2.33
barrier for equal times if k scales as exp(-E/kT) = 0.92 eV
surface velocity that matches diffusion = 5.5e-03 cm/s
net atoms moved to each face = 4.5e-05 of a (100) layer
n_i at anneal, rough = 1.4e+19 cm^-3
n/n_i - 1 for 1e15 cm^-3 donors = 3.6e-05
n/n_i for 1e20 cm^-3 donors = 7.4
divacancies per vacancy (1.5 eV binding) = 2.2e-05
volume expansion from 300 K, rough = 1.3 %
formal equilibrium C_V at 300 K = 2e-38 cm^-3
all assertions hold
```
